**Strain sharing in a flat coherent bilayer**

For layers of thickness h₁, h₂ and biaxial modulus M₁, M₂, with misfit f = (a₂ − a₁)/a₁ between the natural lattice parameters a₁ and a₂, the strains are ε₁ = f k₂/(k₁ + k₂) and ε₂ = −f k₁/(k₁ + k₂), where kᵢ = Mᵢhᵢ. The result holds to first order in f, away from edges, when the bilayer is kept flat without a net in-plane force. The program asserts the modulus formulas against inverted stiffness matrices, and the strains and energy against three-dimensional energy minimization for the example and 30 random layer pairs. It also asserts that a finite-element disc, held flat but free to slide, approaches the formula as its radius grows, and that the holding moment and free curvature agree with integration and least squares through the thickness. For 10 nm of SrTiO₃ under 30 nm of a model perovskite with 0.4% misfit, the output gives strains of 0.251% and −0.149%. If released, a small plate would bend to a radius of about 7.7 µm and give up 65% of its elastic energy. With the assumed rough coefficients, surface stress shifts the SrTiO₃ strain by about 8% of its value, and a 100 K temperature change alters the misfit by 5%.

## Check in Python

```python
"""Strain sharing in a flat coherent bilayer with no net in-plane force.

Result under test:
    strain1 =  f*k2/(k1+k2),   strain2 = -f*k1/(k1+k2),   k_i = M_i*h_i
f  : misfit (a2-a1)/a1, a_i natural lattice parameters
h_i: thickness (nm);  M_i: biaxial modulus (GPa);  k_i: stiffness (N/m)
Strains are relative to each layer's own natural lattice, tension positive.
Flatness is imposed by a moment, without any in-plane force.
Units: 1 GPa nm = 1 N/m = 1 J/m^2.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def cubic_stiffness(c11, c12, c44):
    """6x6 stiffness, order xx, yy, zz, yz, xz, xy (engineering shears)."""
    c = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    c[:3, :3] += c12
    return c


def modulus_formula(c11, c12):
    return c11 + c12 - 2 * c12**2 / c11


def modulus_from_matrix(c):
    """Apply sigma_xx = sigma_yy = 1 with all other stresses zero."""
    strain = np.linalg.solve(c, np.array([1.0, 1, 0, 0, 0, 0]))
    assert abs(strain[0] - strain[1]) < 1e-12
    return 1 / strain[0]


def minimize_3d(c1, h1, c2, h2, fx, fy):
    """Least energy of two bonded flat layers, all other strains free.
    Returns in-plane elastic strains of both layers and energy per area."""
    maps = [np.zeros((6, 9)), np.zeros((6, 9))]
    for layer, m in enumerate(maps):
        for row, col in zip((0, 1, 5), (0, 1, 2)):
            m[row, col] = 1
        for row, col in zip((2, 3, 4), range(3 + 3 * layer, 6 + 3 * layer)):
            m[row, col] = 1
    natural = [np.zeros(6), np.array([fx, fy, 0, 0, 0, 0])]
    a, b = np.zeros((9, 9)), np.zeros(9)
    for m, c, h, e0 in zip(maps, (c1, c2), (h1, h2), natural):
        a += h * m.T @ c @ m
        b += h * m.T @ c @ e0
    q = np.linalg.solve(a, b)
    e = [m @ q - e0 for m, e0 in zip(maps, natural)]
    energy = sum(0.5 * h * v @ c @ v for h, c, v in zip((h1, h2), (c1, c2), e))
    return e[0][:2], e[1][:2], energy


def flat_disc(radius, cell, consts1, h1, consts2, h2, f):
    """Axisymmetric finite elements: disc whose bottom face stays flat but
    slides freely; top and rim are free. In-plane shear anisotropy is absent.
    Returns strain1 near the centre, layer-1 force there, edge-zone width."""
    nr, nz, n1 = (int(round(x / cell)) for x in (radius, h1 + h2, h1))
    mats = []
    for c11, c12, c44 in (consts1, consts2):
        d = np.zeros((4, 4))
        d[:3, :3] = c12 + (c11 - c12) * np.eye(3)
        d[3, 3] = c44
        mats.append(d)
    e0 = np.array([f, f, f, 0.0])
    ndof = 2 * (nr + 1) * (nz + 1)
    rows, cols, vals, load = [], [], [], np.zeros(ndof)
    g = 1 / np.sqrt(3)
    for i in range(nr):
        ke = [np.zeros((8, 8)), np.zeros((8, 8))]
        fe = [np.zeros(8), np.zeros(8)]
        for x in (-g, g):
            for y in (-g, g):
                n = np.array([(1-x)*(1-y), (1+x)*(1-y),
                              (1+x)*(1+y), (1-x)*(1+y)]) / 4
                dr = np.array([-(1-y), 1-y, 1+y, -(1+y)]) / (2 * cell)
                dz = np.array([-(1-x), -(1+x), 1+x, 1-x]) / (2 * cell)
                r = cell * (i + (1 + x) / 2)
                bm = np.zeros((4, 8))
                bm[0, 0::2], bm[1, 0::2], bm[2, 1::2] = dr, n / r, dz
                bm[3, 0::2], bm[3, 1::2] = dz, dr
                weight = r * cell**2 / 4
                for layer in (0, 1):
                    ke[layer] += weight * bm.T @ mats[layer] @ bm
                fe[1] += weight * bm.T @ mats[1] @ e0
        for j in range(nz):
            layer = 0 if j < n1 else 1
            p = i * (nz + 1) + j
            nodes = np.array([p, p + nz + 1, p + nz + 2, p + 1])
            dof = np.column_stack((2 * nodes, 2 * nodes + 1)).ravel()
            rows.append(np.repeat(dof, 8))
            cols.append(np.tile(dof, 8))
            vals.append(ke[layer].ravel())
            load[dof] += fe[layer]
    stiff = coo_matrix((np.concatenate(vals),
                        (np.concatenate(rows), np.concatenate(cols))),
                       shape=(ndof, ndof)).tocsr()
    fixed = np.concatenate((2 * np.arange(nz + 1),
                            2 * np.arange(nr + 1) * (nz + 1) + 1))
    free = np.setdiff1d(np.arange(ndof), fixed)
    sol = np.zeros(ndof)
    sol[free] = spsolve(stiff[free][:, free].tocsc(), load[free])
    u = sol[0::2].reshape(nr + 1, nz + 1)
    w = sol[1::2].reshape(nr + 1, nz + 1)
    rc = cell * (np.arange(nr) + 0.5)
    err = (u[1:, :-1] + u[1:, 1:] - u[:-1, :-1] - u[:-1, 1:]) / (2 * cell)
    ett = (u[1:, :-1] + u[1:, 1:] + u[:-1, :-1] + u[:-1, 1:]) / (4*rc[:, None])
    ezz = (w[1:, 1:] + w[:-1, 1:] - w[1:, :-1] - w[:-1, :-1]) / (2 * cell)
    c11, c12, _ = consts1
    force1 = ((c11 * err + c12 * (ett + ezz))[:, :n1]).sum(axis=1) * cell
    k = nr // 10
    strain_centre = u[k].mean() / (k * cell)
    last = np.where(force1 >= 0.9 * force1[k])[0][-1]
    return strain_centre, force1[k], radius - rc[last]


# Example: rough SrTiO3 constants, round constants for a model partner
sto = (320.0, 100.0, 120.0)       # GPa
partner = (200.0, 100.0, 80.0)    # GPa
h1, h2 = 10.0, 30.0               # nm
a1, f = 0.3905, 0.004             # nm, misfit
H = h1 + h2
M1, M2 = modulus_formula(*sto[:2]), modulus_formula(*partner[:2])
k1, k2 = M1 * h1, M2 * h2
K = k1 * k2 / (k1 + k2)
e1, e2 = f * k2 / (k1 + k2), -f * k1 / (k1 + k2)

# Biaxial modulus against inversion of the full stiffness matrix
for consts, M in ((sto, M1), (partner, M2)):
    assert abs(modulus_from_matrix(cubic_stiffness(*consts)) / M - 1) < 1e-10
young, nu = 170.0, 0.27
lame = young * nu / ((1 + nu) * (1 - 2 * nu))
shear = young / (2 * (1 + nu))
iso = cubic_stiffness(lame + 2 * shear, lame, shear)
assert abs(modulus_from_matrix(iso) / (young / (1 - nu)) - 1) < 1e-10

# Sharing, energy and dislocation work against 3D energy minimization
rng = np.random.default_rng(4)
cases = [(sto, h1, partner, h2, f)]
for _ in range(30):
    p, q = (tuple(rng.uniform([150, 40, 50], [350, 120, 150])) for _ in "ab")
    cases.append((p, rng.uniform(2, 50), q, rng.uniform(2, 50),
                  rng.uniform(0.001, 0.01)))
for p, t1, q, t2, mis in cases:
    s1, s2 = modulus_formula(*p[:2]) * t1, modulus_formula(*q[:2]) * t2
    series = s1 * s2 / (s1 + s2)
    c1, c2 = cubic_stiffness(*p), cubic_stiffness(*q)
    v1, v2, energy = minimize_3d(c1, t1, c2, t2, mis, mis)
    assert np.allclose(v1, mis * s2 / (s1 + s2), rtol=1e-8, atol=0)
    assert np.allclose(v2, -mis * s1 / (s1 + s2), rtol=1e-8, atol=0)
    assert abs(energy / (series * mis**2) - 1) < 1e-8
    step = 0.01 * mis
    slope = (minimize_3d(c1, t1, c2, t2, mis + step, mis)[2]
             - minimize_3d(c1, t1, c2, t2, mis - step, mis)[2]) / (2 * step)
    assert abs(slope / (series * mis) - 1) < 1e-7

# Finite disc: interior approaches the formula as the disc grows
small = flat_disc(10 * H, 2.5, sto, h1, partner, h2, f)
large = flat_disc(20 * H, 2.5, sto, h1, partner, h2, f)
dev_small, dev_large = (abs(x[0] / e1 - 1) for x in (small, large))
assert dev_large < 0.01           # finite radius leaves a small hoop effect
assert dev_large < 0.7 * dev_small + 1e-6
assert abs(large[1] / (K * f) - 1) < 0.01
assert large[2] < 3 * H

# Holding moment and free curvature against through-thickness quadrature
d = H / 2
D0 = (M1 * h1**3 + M2 * h2**3) / 12
moment = K * f * d
kappa = K * f * d / (D0 + K * d**2)
released = kappa * d / f
x, wt = np.polynomial.legendre.leggauss(6)
z = np.concatenate((h1 * (x + 1) / 2, h1 + h2 * (x + 1) / 2))
wz = np.concatenate((wt * h1 / 2, wt * h2 / 2))
mod = np.repeat([M1, M2], 6)
nat = np.repeat([0.0, f], 6)
root = np.sqrt(wz * mod)
flat_strain = np.sum(wz * mod * nat) / np.sum(wz * mod)
moment_num = -np.sum(wz * mod * (flat_strain - nat) * z)
assert abs(moment_num / moment - 1) < 1e-9
design = np.column_stack((root, root * z))
fit = np.linalg.lstsq(design, root * nat, rcond=None)[0]
assert abs(fit[1] / kappa - 1) < 1e-8
u_flat = np.sum(wz * mod * (flat_strain - nat)**2)
u_bent = np.sum(wz * mod * (fit[0] + fit[1] * z - nat)**2)
assert abs((1 - u_bent / u_flat) / released - 1) < 1e-7

# Sizes of neglected effects (assumed rough coefficients)
a2 = a1 * (1 + f)
a_exact = (k1 + k2) / (k1 / a1 + k2 / a2)
second_order = (a_exact / a1 - 1) / e1 - 1
soft = 5.0                        # stress = M*strain*(1 - soft*strain)
e1_soft = brentq(lambda e: k1 * e * (1 - soft * e)
                 + k2 * (e - f) * (1 - soft * (e - f)), 0, f, xtol=1e-14)
surface = 1.0                     # N/m on each of two faces
surface_shift = -2 * surface / (k1 + k2)
d_alpha, d_temp = 2e-6, 100.0     # 1/K, K
thermal = d_alpha * d_temp
burgers, core = a1, a1 / 2        # nm
nu2 = partner[1] / (partner[0] + partner[1])
line_energy = (partner[2] * burgers**2 / (4 * np.pi * (1 - nu2))
               * np.log(h1 / core))          # GPa nm^2 = nN
work = K * f * burgers                       # nN
assert work < line_energy

print("SrTiO3 C11, C12, C44 (GPa, rough):", *sto)
print("Partner C11, C12, C44 (GPa, model):", *partner)
print(f"Thickness h1 SrTiO3, h2 partner (nm): {h1:.0f}, {h2:.0f}")
print(f"Natural lattice parameter SrTiO3 (nm, rough): {a1:.4f}")
print(f"Natural lattice parameter partner (nm): {a2:.5f}")
print(f"Misfit f (%): {100*f:.2f}")
print(f"Biaxial modulus M1, M2 (GPa): {M1:.1f}, {M2:.1f}")
print(f"Stiffness k1, k2 (N/m): {k1:.0f}, {k2:.0f}")
print(f"Series stiffness K (N/m): {K:.1f}")
print(f"Share of misfit in SrTiO3, partner: {e1/f:.4f}, {-e2/f:.4f}")
print(f"Strain SrTiO3, partner (%): {100*e1:.4f}, {100*e2:.4f}")
print(f"Strain ratio |e1/e2|: {abs(e1/e2):.4f}")
print(f"Thickness ratio h2/h1: {h2/h1:.3f}")
print(f"Stress SrTiO3, partner (GPa): {M1*e1:.4f}, {M2*e2:.4f}")
print(f"Common lattice parameter (nm): {a1*(1+e1):.5f}")
print(f"Force per width in each layer, magnitude (N/m): {K*f:.3f}")
print(f"Elastic energy per area (J/m^2): {K*f**2:.5f}")
print(f"Mid-plane distance d (nm): {d:.1f}")
print(f"Holding moment per width (nN): {moment:.2f}")
print(f"Layer bending stiffness D0 (GPa nm^3): {D0:.0f}")
print(f"Free radius of curvature (um): {1/kappa/1000:.3f}")
print(f"Energy fraction released by bending: {released:.4f}")
print(f"Plate width where dome height = H (um): {np.sqrt(8*H/kappa)/1000:.3f}")
print(f"Disc radii in finite-element test (nm): {10*H:.0f}, {20*H:.0f}")
print(f"Disc centre strain, larger disc (%): {100*large[0]:.4f}")
print(f"Deviation from formula, two discs (%): {100*dev_small:.4f},"
      f" {100*dev_large:.4f}")
print(f"Edge distance to 90% of layer-1 force (nm): {large[2]:.1f}")
print(f"Second-order misfit change of e1 (%): {100*second_order:.3f}")
print(f"Assumed softening coefficient: {soft:.1f}")
print(f"Nonlinearity change of e1 (%): {100*(e1_soft/e1-1):.3f}")
print(f"Assumed surface stress per face (N/m): {surface:.1f}")
print(f"Surface-stress strain shift, both layers (%): {100*surface_shift:.4f}")
print(f"Surface-stress shift relative to e1 (%): {100*surface_shift/e1:.2f}")
print(f"Assumed expansion difference (1/K): {d_alpha:.1e}")
print(f"Assumed temperature change (K): {d_temp:.0f}")
print(f"Thermal misfit change relative to f (%): {100*thermal/f:.2f}")
print(f"Burgers length, core radius (nm): {burgers:.4f}, {core:.4f}")
print(f"Partner Poisson ratio for line energy: {nu2:.4f}")
print(f"Dislocation work per length (nN): {work:.3f}")
print(f"Dislocation line energy estimate (nN): {line_energy:.3f}")
print(f"Work / line energy: {work/line_energy:.3f}")
print("OK")
```

Printed output:

```
SrTiO3 C11, C12, C44 (GPa, rough): 320.0 100.0 120.0
Partner C11, C12, C44 (GPa, model): 200.0 100.0 80.0
Thickness h1 SrTiO3, h2 partner (nm): 10, 30
Natural lattice parameter SrTiO3 (nm, rough): 0.3905
Natural lattice parameter partner (nm): 0.39206
Misfit f (%): 0.40
Biaxial modulus M1, M2 (GPa): 357.5, 200.0
Stiffness k1, k2 (N/m): 3575, 6000
Series stiffness K (N/m): 2240.2
Share of misfit in SrTiO3, partner: 0.6266, 0.3734
Strain SrTiO3, partner (%): 0.2507, -0.1493
Strain ratio |e1/e2|: 1.6783
Thickness ratio h2/h1: 3.000
Stress SrTiO3, partner (GPa): 0.8961, -0.2987
Common lattice parameter (nm): 0.39148
Force per width in each layer, magnitude (N/m): 8.961
Elastic energy per area (J/m^2): 0.03584
Mid-plane distance d (nm): 20.0
Holding moment per width (nN): 179.22
Layer bending stiffness D0 (GPa nm^3): 479792
Free radius of curvature (um): 7.677
Energy fraction released by bending: 0.6513
Plate width where dome height = H (um): 1.567
Disc radii in finite-element test (nm): 400, 800
Disc centre strain, larger disc (%): 0.2504
Deviation from formula, two discs (%): 0.1839, 0.0914
Edge distance to 90% of layer-1 force (nm): 51.2
Second-order misfit change of e1 (%): -0.149
Assumed softening coefficient: 5.0
Nonlinearity change of e1 (%): 0.747
Assumed surface stress per face (N/m): 1.0
Surface-stress strain shift, both layers (%): -0.0209
Surface-stress shift relative to e1 (%): -8.33
Assumed expansion difference (1/K): 2.0e-06
Assumed temperature change (K): 100
Thermal misfit change relative to f (%): 5.00
Burgers length, core radius (nm): 0.3905, 0.1953
Partner Poisson ratio for line energy: 0.3333
Dislocation work per length (nN): 3.499
Dislocation line energy estimate (nN): 5.732
Work / line energy: 0.611
OK
```
